First-order spin-orbit shift of an organotin radical's g tensor

**1. The problem and the Hamiltonian**

Exposure of an organotin resist can break a tin–carbon bond and leave an unpaired electron on tin. Electron spin resonance can detect such a radical, but if every unpaired electron is given the free-spin value g_e = 2.0023, the line is looked for at the wrong field and its displacement tells nothing about bonding. For the model radical treated below, at 9.5 GHz, the displacement is more than 1 mT when the field is perpendicular to the symmetry axis. To read it, one must know how orbital motion enters a state that has no orbital moment of its own.

Let H₀ be the spin-free electronic Hamiltonian without a magnetic field. Its ground level is a spin doublet |0,M⟩, with M = ±½, and has no spatial degeneracy. The full Hamiltonian is H₀ + H_SO + H_Z, with

H_SO = ζ Σ_k l_k·s_k,  (1)

H_Z = μ_B B·(L + g_e S),  L = Σ_k l_k.  (2)

Here ħ = 1, k runs over electrons, and ζ is the spin-orbit constant of the tin 5p shell. The operator l_k is the angular momentum about the tin nucleus, restricted to that shell. Equation (1) is an effective one-electron form, and moments on other atoms are left out; their size is estimated in Section 7. Energies are in eV, the natural unit for valence excitations.

The spin Hamiltonian to be derived acts on the two ground states alone:

H_eff = μ_B Σ_ij B_i g_ij S_j,  g_ij = g_e δ_ij + Δg_ij.  (3)

**2. Why there is no shift without mixing**

A real p function is p_n = x_n f(r). The operator l_i = −i Σ_jk ε_ijk x_j ∂_k acts on it as

l_i p_n = −i Σ_jk ε_ijk x_j [δ_kn f + x_n x_k f′/r].

The second term contains the symmetric product x_j x_k contracted with the antisymmetric ε_ijk, so it vanishes. What remains is −i Σ_j ε_ijn x_j f, and therefore

⟨p_m|l_i|p_n⟩ = −i ε_imn.  (4)

In a basis of real functions l_i is thus purely imaginary. Since H₀ is real, a spatially nondegenerate eigenstate of given M can be chosen real. Then ⟨0|L_i|0⟩ is imaginary because L_i is imaginary, and real because L_i is Hermitian. It is zero: the orbital moment is quenched. The same argument removes the first-order effect of H_SO within the doublet, since its spatial factors are also imaginary.

Spin-orbit coupling restores a small orbital moment by mixing in excited states. The magnetic field then acts on that moment.

**3. The second-order effective Hamiltonian**

Let V = H_SO + H_Z and Δ_n = E_n − E₀ > 0. Second-order perturbation theory for a degenerate level gives

⟨0M|H⁽²⁾|0M′⟩ = −Σ_{n,M″} ⟨0M|V|nM″⟩⟨nM″|V|0M′⟩/Δ_n.  (5)

Three kinds of product occur. The square of H_SO contains no field, and by time-reversal symmetry it moves both members of the doublet equally. The square of H_Z is quadratic in the field. The g shift comes from the cross terms, which contain each operator once.

In these cross terms g_e S cannot connect the ground level to an excited one, because it changes only the spin orientation within a level. The operator L does not act on spin, so it preserves both S and M, and its matrix elements do not depend on M. The excited state must therefore be a doublet. Spin-orbit coupling also reaches quartets, but L cannot bring them back to the ground doublet.

The spin part of H_SO is now reduced to the total spin. For a fixed spatial component j, the three operators Σ_k l_kj s_kq, with q = x, y, z, form a vector in spin space. By the Wigner–Eckart theorem, their matrix elements between two doublets are proportional to those of S_q, with a factor that does not depend on q, M or M′. The element with q = z and M = M′ = ½, where S_z = ½, fixes the factor:

T_j^{n0} = 2ζ ⟨n,½|Σ_k l_kj s_kz|0,½⟩.  (6)

Setting q = j and summing over j gives

⟨nM|H_SO|0M′⟩ = Σ_j T_j^{n0} ⟨M|S_j|M′⟩.  (7)

Putting (7) into the cross terms of (5) yields

H_eff⁽²⁾ = −μ_B Σ_ij B_i S_j Σ_n [L_i^{0n} T_j^{n0} + T_j^{0n} L_i^{n0}]/Δ_n.

The second product is the complex conjugate of the first, so the bracket is twice the real part of either. Comparison with (3) gives

Δg_ij = −2 Re Σ_n L_i^{0n} T_j^{n0}/(E_n − E₀).  (8)

The energy is of second order, once in H_SO and once in the field, but Δg is of first order in ζ. Equation (8) holds for interacting electrons, provided that H₀ is spin-free, the ground doublet is isolated, and higher powers of ζ are small. Each excited state contributes in proportion to its orbital matrix elements and to the inverse of its excitation energy. The total is a signed sum, so it need not follow any single excitation.

Resonance does not measure every element of g separately. The doublet splitting in a field B is μ_B times the length of the vector with components Σ_i B_i g_ij, which depends on

G = g gᵀ = g_e² 1 + g_e(Δg + Δgᵀ) + Δg Δgᵀ.  (9)

To first order in Δg, only the symmetric part is observable.

**4. Independent electrons: the two signs**

Suppose now that the electrons occupy real orbitals independently. Let 0 denote the singly occupied orbital (SOMO), m a filled orbital and a an empty one, with energies e₀, e_m and e_a. The ground state with M = ½ has an α (spin-up) electron in the SOMO.

For the promotion 0 → a, the α electron moves. Its s_z is +½, so (6) gives T_j^{n0} = ζ⟨a|l_j|0⟩. The contribution to (8) is

−2ζ ⟨0|l_i|a⟩⟨a|l_j|0⟩/(e_a − e₀).  (10)

For the promotion m → 0, the place for an α electron is taken, so a β (spin-down) electron must move. Its s_z is −½ and T_j^{n0} = −ζ⟨0|l_j|m⟩, while L_i^{0n} = ⟨m|l_i|0⟩. The contribution is

+2ζ ⟨m|l_i|0⟩⟨0|l_j|m⟩/(e₀ − e_m).

For real orbitals each matrix element changes sign when its two orbitals are exchanged. Exchanging them in both factors leaves the product unchanged, so this equals

−2ζ ⟨0|l_i|m⟩⟨m|l_j|0⟩/(e_m − e₀).

It has the form of (10) with a negative energy difference.

Promotions m → a remain. Acting on the ground state, L produces the α and β promotions with equal amplitudes. The operator in (6) produces them with opposite amplitudes, because s_z changes sign. Both promotions have the same energy here, so their contributions cancel. Hence

Δg_ij = −2ζ Σ_{k≠0} ⟨0|l_i|k⟩⟨k|l_j|0⟩/(e_k − e₀),  (11)

where k runs over filled and empty orbitals alike. For a diagonal element the product of matrix elements is |⟨k|l_i|0⟩|² ≥ 0. Filled orbitals therefore raise g and empty orbitals lower it.

**5. A pyramidal tin radical**

Consider a radical R₃Sn with a threefold axis along z. The tin 5p part of its SOMO is √w p_z. A filled degenerate pair e, of tin–carbon bonding character, lies D₁ below the SOMO and has 5p parts √b p_x and √b p_y. The antibonding pair e* lies D₂ above the SOMO and is empty. In this model the two pairs share all of p_x and p_y, so the 5p weight of e* is 1 − b.

By (4), l_x connects p_z to p_y with an element of modulus one. The squared element between the SOMO and the filled pair is thus wb, and that for the empty pair is w(1 − b). The operator l_y gives the same values through p_x. Since l_z p_z = 0, there is no first-order shift along the axis. Taking e₀ = 0 in (11), with e = −D₁ for the filled pair and e = D₂ for the empty one, gives

Δg_∥ = 0,  Δg_⊥ = 2ζw [b/D₁ − (1 − b)/D₂].  (12)

Two limits show what controls the sign. If the filled pair holds all the 5p weight (b = 1), then Δg_⊥ = 2ζw/D₁, the positive shift of a single excitation. If the gaps are equal, D₁ = D₂ = D, then Δg_⊥ = 2ζw(2b − 1)/D. The sign then depends on the bond polarity, and a bonding pair concentrated on carbon (b < ½) gives a negative shift. In general the first-order shift vanishes at

D₁ = bD₂/(1 − b).  (13)

A shift near zero therefore does not show that spin-orbit coupling is weak.

**6. The next order in ζ**

Because the two terms in (12) can nearly cancel, the next order must be found before the result is trusted. For independent electrons one may follow the SOMO alone: each filled orbital becomes a time-reversed pair of spin orbitals whose moments cancel.

Label the e and e* pairs by k, with signed energies e_k = −D₁, D₂ and 5p weights w_k = b, 1 − b. Define

A = Σ_k w_k/e_k,  Q = Σ_k w_k/e_k².  (14)

Use the complex combinations k±, whose 5p parts are √w_k p_±, with l_± p_z = √2 p_±. Write

l·s = l_z s_z + ½(l₊s₋ + l₋s₊).

The second part takes |0↑⟩ to |k+,↓⟩ with matrix element ζ√(ww_k/2). The first-order amplitude is minus this element divided by e_k:

c_k = −ζ√(ww_k/2)/e_k.  (15)

In second order, l_z s_z acts within the admixed states. Its element between |k+,↓⟩ and |k′+,↓⟩ is −½ζ√(w_k w_k′), since l_z = 1 and s_z = −½. This adds to |k+,↓⟩ the amplitude

d_k = (ζ√w_k/2e_k) Σ_k′ √w_k′ c_k′.  (16)

The partner state is |0↓⟩ with the same amplitudes on |k−,↑⟩. From (14) and (15), the sums needed are

Σ_k √w_k c_k = −ζA√(w/2),  Σ_k c_k² = ½ζ²wQ,

and then, from (16),

Σ_k √w_k d_k = −½ζ²A²√(w/2).

Normalization reduces the weight of |0↑⟩ to 1 − Σc_k².

For a field along z, g_∥ is twice the expectation value of l_z + g_e s_z in the upper-spin state. The admixed part has reversed spin, so the spin contributes g_e(1 − 2Σc_k²). The orbital part contributes 2(Σ√w_k c_k)². Together,

Δg_∥ = ζ²w(A² − g_eQ) + O(ζ³).  (17)

For a field along x, g_⊥ is twice the matrix element of l_x + g_e s_x between the two partners, because ⟨↑|s_x|↓⟩ = ½. The spin part is g_e(1 − Σc_k²); the admixed parts do not add to it, since k+ and k′− are orthogonal. For the orbital part, l_x = ½(l₊ + l₋) connects each admixture to the SOMO with element √(ww_k/2). This happens once for each partner, so the orbital part is

2 × 2√(w/2) Σ_k √w_k(c_k + d_k) = −2ζwA − ζ²wA².

The result is

Δg_⊥ = −2ζwA − ζ²w(½g_eQ + A²) + O(ζ³).  (18)

The linear term is (12) again, now obtained from the wavefunction. The quadratic terms explain how the first-order law fails. In A the two pairs oppose each other, but in Q their squared denominators add. With g_e ≈ 2 and A² ≪ Q, the linear term dominates when

ζQ ≪ 2|A|.  (19)

It is not enough that ζ be small beside D₁ and D₂. At the cancellation point (13), A = 0 and the leading perpendicular shift is −½g_eζ²wQ, which is negative. The parallel value also falls below g_e, because part of the state carries reversed spin.

**7. Worked example**

Take a trialkyltin radical of the trimethyltin kind. The following are rough model parameters, chosen to be plausible for such a radical and not computed for a particular molecule:

ζ = 0.30 eV,  w = 0.60,  b = 0.40,  D₁ = 3.5 eV,  D₂ = 7.0 eV.

The two parts of (12) are

filled pair: 2(0.30)(0.60)(0.40)/3.5 = +0.0411,

empty pair: −2(0.30)(0.60)(0.60)/7.0 = −0.0309.

Their sum is Δg_⊥ = +0.0103, so g_⊥ = 2.0126 to first order. The net shift is only a quarter of the filled-pair term.

For the next order, A = −0.0286 eV⁻¹ and Q = 0.0449 eV⁻². Equations (18) and (17) give quadratic terms of

perpendicular: −(0.30)²(0.60)[½(2.0023)(0.0449) + (0.0286)²] = −0.0025,

parallel: (0.30)²(0.60)[(0.0286)² − (2.0023)(0.0449)] = −0.0048.

The perpendicular correction is 24% of the first-order shift, although ζ is less than a tenth of D₁. Numerical diagonalization of the one-electron Hamiltonian, a 10 × 10 matrix for five orbitals with two spins each, includes all higher orders within the model. It gives Δg_⊥ = +0.0078 and Δg_∥ = −0.0048, hence g_⊥ = 2.0101 and g_∥ = 1.9976. The series through ζ² differs from these values by at most 5 × 10⁻⁵ in g.

The resonance field is B = hν/(gμ_B). At ν = 9.5 GHz a free spin resonates at 338.98 mT. The diagonalized model gives 337.67 mT for a field perpendicular to the axis and 339.79 mT for a field along it. The first-order formula would put the perpendicular line at 337.25 mT.

The result depends strongly on the lower gap. With the other parameters fixed, first-order Δg_⊥ is +0.0171 at D₁ = 3.0 eV and +0.0051 at 4.0 eV, and it vanishes at 4.67 eV. An error of half an electronvolt in D₁ thus changes the shift by half or more of its value. The other parameters matter as much: by (12), with D₁ = 3.5 eV the first-order shift also vanishes at D₂ = 5.25 eV or at b = ⅓, and it is negative below either value.

Electron repulsion can be tried in (8) by adding to H₀

H_int = ½U(N_Sn − N̄)² − J S_Sn²,  (20)

where N_Sn and S_Sn are the electron number and spin in the tin 5p shell, and N̄ = 4b + w is the 5p population of the independent-electron state. Take U = 2.0 eV and J = 0.3 eV, hold the orbital energies fixed, and diagonalize over all arrangements of five electrons in the five orbitals. These orbitals contain only the fraction w of p_z, and the result depends on how the rest is treated. If N_Sn and S_Sn are first cut down to the five orbitals and then squared, the first-order Δg_⊥ is +0.0096, 6% below the independent-electron value. If (20) is formed with the whole shell, the SOMO energy moves by a further (½U − ¾J)w(1 − w) = 0.19 eV. It moves up when the orbital holding the rest of p_z is kept empty, giving +0.0066. It moves down when that orbital is kept filled and N̄ is raised by 2(1 − w), giving +0.0128. The model therefore fixes neither the size nor the sign of the repulsion effect, and none of these values stands for the full Coulomb repulsion.

Other omissions can be sized as follows.

- **Carbon orbital moments.** If delocalization into C–H bonds gave the matrix element between the SOMO and the filled pair an extra carbon part of 0.05, the change would be about 2ζ√(wb)(0.05)/D₁ = 0.004. This is an allowance, not a bound, and it is about 40% of the first-order net shift. A carbon part of 0.35, the largest p–p element about the carbon nuclei that the weights in the next item allow, would change the filled-pair term by about 0.03, which is more than the net shift itself. Even this is not a bound: angular momentum about the tin nucleus also has terms from the displacement of the carbon atoms and from overlap, and the empty-pair element has a carbon part of its own that is not estimated here. Moments off tin can thus be as important as the tin terms kept in (12).
- **Carbon spin-orbit coupling.** Take a rough constant of 0.004 eV and carbon weights of 0.2 in the SOMO and 1 − b = 0.6 in the filled pair. If the carbon matrix element is as large as these weights allow, it is √(0.2 × 0.6) = 0.35. With the tin part √(wb) = 0.49, the whole orbital matrix element is then 0.84, and the size in g is 2(0.004)(0.35)(0.84)/3.5, or about 7 × 10⁻⁴.
- **Relativistic mass.** The spin moment is reduced by a fraction T/(mc²), where T is the kinetic energy of the unpaired electron. Allowing 3 hartree for T gives about 3 × 10⁻⁴ in g.
- **Thermal excitation.** At 300 K, D₁ is about 135 k_BT, so occupation of the excited states is negligible.

In real trialkyltin radicals the measured average g lies above g_e, by roughly 0.01 to 0.02. The mean of the three principal values in the diagonalized model is 2.0059, which has the right sign but is a low value. The sign is not a prediction, because it depends on the chosen D₂, b and D₁: with the other parameters fixed, the mean in the diagonalized model falls below g_e when D₁ exceeds about 4.15 eV. This is lower than the first-order limit of 4.67 eV because the quadratic terms are negative. A smaller D₁ would raise the mean, but the comparison cannot show whether the gap, the weights or the missing carbon moments are responsible. A tin radical in an exposed resist departs further from the model: it may be bound to oxygen in a tin–oxo cage, without threefold symmetry and with other gaps. The range from +0.0051 to +0.0171 found above shows how far a change of half an electronvolt in D₁ alone moves the first-order perpendicular shift. A measured g value therefore does not fix ζ, the 5p weight and the excitation energies separately. Nor does it identify tin by itself, since oxygen-centred radicals such as peroxyls can have average g values in the same range. Hyperfine lines from the magnetic isotopes ¹¹⁷Sn and ¹¹⁹Sn are more specific evidence.
